How GaAs surface energy varies with arsenic chemical potential

**Q.** You want to compare the surface energies of GaAs slabs that contain different numbers of gallium and arsenic atoms. Their total energies cannot be compared directly. What do you compare instead?

**A.** The free-energy cost of making each slab from sources of its atoms. Let the slab contain N_Ga gallium and N_As arsenic atoms, and let it have two equivalent faces, each of area A. Its Gibbs free energy is G_slab. If the sources supply atoms at chemical potentials μ_Ga and μ_As, the cost is

Ω = G_slab − N_Ga μ_Ga − N_As μ_As,

and the surface energy per unit area is

γ = Ω/(2A).

The factor 2 counts the faces. If the faces differed, Ω would equal A(γ₁ + γ₂), and the slab alone could not separate the two terms.

**Q.** That gives two adjustable chemical potentials. Why should there be fewer?

**A.** Because the slab is also in contact with bulk GaAs. Let g be the free energy of bulk GaAs per Ga–As pair. Take δn pairs out of the bulk and pass their atoms to the sources. The total free energy changes by

δG_total = δn (μ_Ga + μ_As − g).

The bulk can dissolve or grow, so δn may have either sign. If the bracket were nonzero, one of the two directions would lower the free energy. Equilibrium therefore requires

μ_Ga + μ_As = g, or μ_Ga = g − μ_As.

**Q.** Substitute it, then, and show me where the gallium atoms go.

**A.** The substitution gives

Ω = G_slab − N_Ga(g − μ_As) − N_As μ_As
 = G_slab − N_Ga g + N_Ga μ_As − N_As μ_As
 = G_slab − N_Ga g − (N_As − N_Ga) μ_As.

Define the excess ΔN = N_As − N_Ga. Then

γ = [G_slab − N_Ga g − ΔN μ_As]/(2A).

At fixed temperature, mechanical pressure, area and atomic structure, neither G_slab nor g changes with μ_As. Hence

∂γ/∂μ_As = −ΔN/(2A).

The gallium number still enters the intercept, through N_Ga g. It enters the slope only through the difference ΔN. An arsenic-rich slab becomes cheaper as arsenic becomes more available, a gallium-rich slab becomes dearer, and a stoichiometric slab gives a horizontal line.

**Q.** A slab with 96 arsenic atoms needs 96 of them from somewhere. Why is its slope not −96 before division by area?

**A.** It would be −96 if μ_Ga were held fixed. Along the equilibrium line, raising μ_As by dμ lowers μ_Ga by the same amount:

dΩ = −N_As dμ − N_Ga(−dμ) = −(N_As − N_Ga) dμ.

Most of the arsenic arrives together with gallium, as GaAs pairs whose combined price stays at g. Only the unpaired remainder feels the change. For a slab with N_Ga = 88 and N_As = 96, finite differences of the original two-potential definition gave −8 on the equilibrium line and −96 at fixed μ_Ga, both within 10⁻⁶.

**Q.** You have still used μ_Ga to get there. Can the result be reached without it?

**A.** Yes, with a closed system. Start with bulk GaAs and a vapour of M molecules of As2 in a fixed volume V. Take N_Ga pairs from the bulk and ΔN/2 molecules from the vapour, and assemble the slab. If ΔN is negative, the surplus arsenic goes into the vapour. With F(M) the vapour free energy, the cost is

C = G_slab − N_Ga g + F(M − ΔN/2) − F(M).

For a large vapour the difference in F is −(ΔN/2) ∂F/∂M. The derivative is the chemical potential of a molecule, which is 2μ_As because a molecule holds two atoms. Therefore

C = G_slab − N_Ga g − ΔN μ_As,

which is Ω again.

With M = 10⁶ at 800 K, C and Ω were compared for four slabs at two pressures. The largest difference was 6.9 × 10⁻⁷ eV. Its size can be traced. A slab with ΔN = −8 releases four molecules. The exact free energy of the vapour contains kT ln M!, and adding the j-th molecule multiplies the factorial by M + j, where the large-vapour formula has M. The extra cost is

kT Σⱼ ln(1 + j/M) ≈ kT(1 + 2 + 3 + 4)/M = 10 × 0.0689 eV/10⁶ = 6.9 × 10⁻⁷ eV.

It vanishes as the reservoir grows.

**Q.** A slab is an artificial object. Does the answer depend on how thick I make it?

**A.** Not once the faces are too far apart to influence each other. Adding m bulk pairs to the middle changes G_slab by mg and N_Ga by m, and leaves ΔN alone:

Ω′ − Ω = mg − mg = 0.

In the bond model described below, slabs of 9, 11 and 13 atomic planes agreed within 10⁻⁸ eV.

Now suppose that μ_Ga + μ_As = g + σ, as under supersaturation. The same m pairs then change Ω by −mσ. For σ = 0.1 eV, going from 9 to 13 planes adds 32 pairs in the supercell used here, and Ω falls by 3.2 eV. That is the driving force for growing crystal, and it is no longer a property of the surface.

**Q.** In practice I change μ_As by changing the temperature or the gas pressure. Are G_slab and g really constant then?

**A.** Not in general. At fixed numbers, area and structure,

dG_slab = −S_slab dT + V_slab dp, dg = −s dT + v dp,

where s and v are the bulk entropy and volume per pair. Differentiating the eliminated form of Ω gives

dΩ = −(S_slab − N_Ga s) dT + (V_slab − N_Ga v) dp − ΔN dμ_As.

The slope rule is the last term. A temperature scan adds the first term, so temperature must be held fixed when the slope is read off.

The pressure term is tiny in a vacuum chamber. For an ideal As2 vapour at fixed temperature, dμ_As = (kT/2p) dp, so the term contributes (V_slab − N_Ga v)(2p/kT) to the slope. Replace the excess volume by the whole slab volume to get a generous scale. At 10⁻⁵ Torr the pressure work is 1.5 × 10⁻¹¹ eV/nm², and multiplying by 2/kT gives about 4 × 10⁻¹⁰ per nm². The slope found below for an arsenic-rich surface is about 1.6 per nm² in magnitude.

**Q.** How far may μ_As be moved?

**A.** Until one of the elements condenses. Measure it from solid arsenic at the same temperature:

Δμ = μ_As − g_As.

Solid arsenic does not form if Δμ < 0. Metallic gallium does not form if μ_Ga < g_Ga. With μ_Ga = g − μ_As, the second condition becomes

μ_As > g − g_Ga,
Δμ > g − g_Ga − g_As = ΔG_f,

where ΔG_f is the formation free energy of GaAs. The window is ΔG_f < Δμ < 0.

**Q.** Give me a case with atoms in it, and say where its energies come from.

**A.** Take GaAs(001) at 800 K under 10⁻⁵ Torr of As2. The slabs are built on the zincblende lattice with reconstructed faces, but their energies come from a bond-counting model, not from an electronic-structure calculation. The parameters are round and are read as free energies at 800 K: 1.6 eV for a Ga–As bond, 2.0 eV for As–As and 0.7 eV for Ga–Ga. Each pair of adjacent outer arsenic dimers costs 0.1 eV.

A bulk pair has four Ga–As bonds, so g = −4 × 1.6 = −6.4 eV. An atom of solid arsenic has three bonds, each shared by two atoms, so g_As = −3.0 eV. Metallic gallium is set at −2.7 eV. Hence

ΔG_f = −6.4 + 2.7 + 3.0 = −0.7 eV.

**Q.** Work out one surface by hand.

**A.** Take the β2(2×4) cell. It has two arsenic dimers on top, one missing gallium row, and a third arsenic dimer in the trench. Let M_b be the number of Ga–As bonds missing from the gallium atoms that are present. The slab then has 4N_Ga − M_b such bonds. Their energy is −1.6(4N_Ga − M_b) = N_Ga g + 1.6 M_b, in eV, and subtracting N_Ga g leaves 1.6 M_b.

For one β2 cell, M_b = 4, there are three As–As bonds and one pair of adjacent outer dimers, and the excess is 2. At Δμ = 0, where μ_As = −3.0 eV,

Ω_cell = 4(1.6) − 3(2.0) + 0.1 − 2(−3.0) = 6.5 eV.

The α2(2×4) cell has one top dimer and one trench dimer, M_b = 8, two Ga–Ga bonds and zero excess:

Ω_cell = 8(1.6) − 2(2.0) − 2(0.7) = 7.4 eV.

The 13-plane slabs carry four such cells in all, two on each face. The β2 slab has 88 gallium and 96 arsenic atoms, so its excess per cell is 8/4 = 2. The α2 slab has 88 of each.

**Q.** If only the count matters, two different structures with the same count should be indistinguishable.

**A.** Their slopes are the same, but their energies need not be. The β(2×4) structure has three adjacent top dimers and a complete gallium layer. Its slab holds 96 gallium and 104 arsenic atoms, so its excess is again 8. Its line is parallel to that of β2 but lies 0.1 eV per cell higher, because it has one more pair of adjacent dimers. No change of μ_As can make these two lines cross. In this model the choice between them rests on the dimer repulsion.

**Q.** When do two lines cross?

**A.** When their excesses over equal areas differ, although the crossing may lie outside the allowed window. Let Ω₁⁰ and Ω₂⁰ be the values at Δμ = 0. Equality requires

Ω₁⁰ − ΔN₁ Δμ* = Ω₂⁰ − ΔN₂ Δμ*,
Δμ* = (Ω₁⁰ − Ω₂⁰)/(ΔN₁ − ΔN₂).

For β2 and α2,

Δμ* = (6.5 − 7.4)/(2 − 0) = −0.45 eV.

Above this value β2 is lower, and below it α2 is lower. A scan of the four candidates across the window found this one change of lowest structure. The fourth candidate, a gallium-rich β2(4×2) surface with excess −2 per cell, starts at 11.1 eV. Its energy falls as Δμ decreases, as the sign rule demands, but at the gallium-rich limit it is still 11.1 − 2(0.7) = 9.7 eV, above α2.

The crossing lies inside the window because the Ga–Ga bond strength was chosen to put it there. It illustrates the method and does not predict a GaAs phase boundary.

**Q.** My pressure gauge does not read Δμ. How do I get from one to the other?

**A.** Treat the vapour as an ideal gas in equilibrium with the surface. Let z be the partition function of one As2 molecule per unit volume, with energies measured from its static minimum. Let E₂ be the energy of that minimum relative to two atoms of solid arsenic at temperature T. For M molecules,

F = M(2g_As + E₂) − kT[M ln(Vz) − M ln M + M].

Differentiating at fixed V and T,

∂F/∂M = 2g_As + E₂ − kT ln(Vz/M),

because the derivative of −M ln M + M is −ln M. This equals 2μ_As, and V/M = kT/p, so

Δμ = ½[E₂ − kT ln(kT z/p)].

The static energy is taken as roughly 1.0 eV per atom above static solid arsenic. The vibrational free energy of the solid is −0.255 eV per atom, so

E₂ = 2(1.0 + 0.255) = 2.51 eV.

With rough molecular data for the translation, rotation and vibration in z, the result is Δμ = −0.36 eV, inside the window.

At this point β2 costs 6.5 + 2(0.36) = 7.22 eV per cell. The cell area is 1.277 nm², so

γ = 7.22/1.277 = 5.65 eV/nm² = 0.91 J/m².

Its slope is −2/1.277 = −1.57 per nm². The α2 surface remains at 7.4 eV per cell, or 5.80 eV/nm².

**Q.** At what pressure would α2 take over, with the temperature still 800 K?

**A.** At fixed temperature the pressure enters Δμ as ½kT ln p. Therefore

p* = p exp[2(Δμ* − Δμ)/kT]
 = 10⁻⁵ Torr × exp[2(−0.450 + 0.360)/0.0689]
 ≈ 7.3 × 10⁻⁷ Torr.

A tenfold change of pressure moves Δμ by only 0.079 eV, so a modest energy error becomes a large pressure error. An error of 0.1 eV per atom in the As2 energy would move Δμ by 0.1 eV, more than the 0.09 eV that separates the operating point from the crossing.

**Q.** At 800 K, will the whole surface really adopt the lowest structure?

**A.** Not if the competing energies lie within a few kT. As a simple estimate, let each cell choose its structure independently, with one state for each candidate. Then

Ω = −kT ln Σᵢ exp(−Ωᵢ/kT).

Since dΩᵢ/dμ_As = −ΔNᵢ, the chain rule gives

dΩ/dμ_As = Σᵢ wᵢ(−ΔNᵢ) = −⟨ΔN⟩, wᵢ = exp(−Ωᵢ/kT)/Σⱼ exp(−Ωⱼ/kT).

The count in the slope becomes a thermal mean, and the sharp corner at a crossing becomes a smooth bend. At the operating point the fractions are 76.5% β2, 17.9% β and 5.6% α2. The gallium-rich fraction is negligible, so

⟨ΔN⟩ = 2(0.765 + 0.179) = 1.89 per cell.

Mixing lowers the free energy by 0.018 eV per cell relative to pure β2. Interactions between cells would change these fractions. So would degeneracy: the single top dimer of α2 has two mirror-equivalent positions, and counting both would raise its fraction to 10.5% and double the α2-to-β2 ratio given below at every pressure.

The ratio of α2 to β2 is 0.056/0.765 = 0.073, the same as p*/p. The two cells contain equal numbers of gallium atoms and differ by two arsenic atoms, so converting α2 to β2 consumes one As2 molecule. The population ratio of β2 to α2 is therefore proportional to the As2 pressure, and it equals one at p*.

**Q.** Which omissions would worry you if these energies came from a real calculation?

**A.** Surface vibrations first, if only static energies had been computed. Suppose that every atom with fewer than four bonds has its three vibrational quanta lowered by 20% from 25 meV. This softening alone lowers γ of β2 by 0.36 eV/nm² and moves the crossing by −0.047 eV, because β2 has two more such atoms per cell than α2. It is not the whole vibrational correction. Each excess arsenic atom also exchanges the 20 meV quanta assumed for solid arsenic for the 25 meV quanta of the slab, which costs 0.047 eV. With both terms, γ of β2 falls by 0.29 eV/nm² and the shift of the crossing cancels. The cancellation is an accident of these round numbers: softening by 20% turns 25 meV into the same 20 meV as in solid arsenic. A real calculation must treat vibrations consistently in the slab, the bulk and the arsenic reference, since keeping only one term here would change the crossing pressure by a factor of about four. The vibrations of solid arsenic do move the crossing on the Δμ scale, but they cancel from the crossing pressure when the same value is used in E₂.

The bulk reference comes next. An error δg changes Ω by −N_Ga δg. For the β2 slab, 1 meV per pair becomes 88/4 = 22 meV per cell, and it grows with thickness. It cancels in the α2–β2 crossing because those slabs have equal N_Ga. Between β and β2 it leaves (96 − 88)/4 = 2 meV per cell.

The vapour may also contain As4. At the same Δμ its estimated equilibrium pressure is 1.7 × 10⁻⁶ Torr, below that of As2. This rests on a rough static energy of 0.4 eV per atom. Lowering that by 0.1 eV, with Δμ held fixed, would multiply the As4 pressure by exp(0.4/0.0689), about 330, and As4 would dominate. The data are rough in another way too: they make the As4 pressure over solid arsenic reach 1 atm near 770 K, whereas arsenic sublimes at about 887 K. That mismatch does not show that the As4 estimate is too high. At a fixed As2 pressure the As4 pressure follows from 2As2 ⇌ As4 alone, and the solid drops out. A 15 meV quantum for the solid would move the 1 atm point to about 910 K and the operating Δμ to −0.30 eV, yet leave 1.7 × 10⁻⁶ Torr unchanged.

**Q.** And how close is this to a growth chamber?

**A.** The temperature and arsenic pressure are in the rough range used for molecular-beam epitaxy of GaAs, and a surface energy near 1 J/m² is a reasonable size for a semiconductor. The candidate list is incomplete: it leaves out the c(4×4) reconstructions known under arsenic-rich conditions and other gallium-rich structures. The stability of β2 near Δμ = 0 is therefore a statement about these four candidates.

Real growth also breaks the equilibrium assumption. Gallium arrives continuously, so μ_Ga + μ_As exceeds g by some σ, and the arsenic beam need not have the substrate temperature. Compare the 13-plane slabs at a given surface μ_As. Between them σ does not move the α2–β2 crossing, because both contain 88 gallium atoms and the terms −N_Ga σ cancel. The β structure is affected, however. Its slab holds 96 gallium atoms, so σ lowers its cost by 8σ/4 = 2σ per cell relative to the other two. In this model that outweighs the 0.1 eV dimer repulsion once σ exceeds 0.05 eV, and the β slab then lies below the β2 slab. This does not make β the stable surface. Two more planes add 16 pairs to the β2 slab, lower its cost by 4σ per cell and put it below β again. With σ > 0 the comparison ranks stages of growth, not equilibrium surfaces. The link between the gauge and μ_As can also move: if the effective arsenic pressure at the surface were ten times lower than the gauge value, Δμ would drop by 0.079 eV, to about −0.44 eV, almost at the crossing.

**Q.** Suppose I reconstruct only the top face and cap the bottom with hydrogen. Does the slope rule survive?

**A.** It does for the whole slab. Hydrogen adds −N_H μ_H to Ω, which is constant if μ_H is held fixed, so dΩ/dμ_As is still −ΔN. But ΔN now includes the excess on the capped face, and dividing by 2A no longer gives the energy of the top face. For two slabs with identical bottoms, the unknown bottom energy cancels:

γ₁ − γ₂ = (Ω₁ − Ω₂)/A,
∂(γ₁ − γ₂)/∂μ_As = −(ΔN₁ − ΔN₂)/A.

The area appears once because only one face differs. Relative stability and crossings can be found this way, while the absolute energy of the top face needs a separate calculation of the bottom.

Calculated quantities

```
Temperature: 800 K; kT: 0.0689 eV
As2 pressure: 1.0e-05 Torr
Lattice constant: 0.565 nm
Area of one reconstructed cell: 1.2769 nm^2
Bond strength AsGa: 1.60 eV
Bond strength AsAs: 2.00 eV
Bond strength GaGa: 0.70 eV
Adjacent As dimer repulsion: 0.10 eV
Bulk GaAs free energy: -6.400 eV per pair
Solid As: -3.000 eV; Ga metal: -2.700 eV per atom
GaAs formation free energy: -0.700 eV per pair
As2, As4 static energy: 1.00, 0.40 eV/atom
Solid As vibrational free energy: -0.2552 eV/atom
Operating dmu: -0.3597 eV
Slabs have 13 planes and 4 reconstructed cells on two faces
alpha2(2x4): N_Ga 88, N_As 88, excess 0
  excess per cell: 0.00
  cell energy at dmu=0: 7.4000 eV; operating: 7.4000 eV
  operating gamma: 5.7953 eV/nm^2
beta2(2x4): N_Ga 88, N_As 96, excess 8
  excess per cell: 2.00
  cell energy at dmu=0: 6.5000 eV; operating: 7.2193 eV
  operating gamma: 5.6538 eV/nm^2
beta(2x4): N_Ga 96, N_As 104, excess 8
  excess per cell: 2.00
  cell energy at dmu=0: 6.6000 eV; operating: 7.3193 eV
  operating gamma: 5.7321 eV/nm^2
Ga-beta2(4x2): N_Ga 96, N_As 88, excess -8
  excess per cell: -2.00
  cell energy at dmu=0: 11.1000 eV; operating: 10.3807 eV
  operating gamma: 8.1296 eV/nm^2
beta2 operating gamma: 0.9058 J/m^2
beta2 slope: -1.5663 per nm^2
alpha2-beta2 crossing dmu: -0.4500 eV
Crossing As2 pressure: 7.275e-07 Torr
Largest closed-system difference: 6.9e-07 eV
Thermal fraction alpha2(2x4): 5.565e-02
Thermal fraction beta2(2x4): 7.650e-01
Thermal fraction beta(2x4): 1.793e-01
Thermal fraction Ga-beta2(4x2): 9.291e-21
Thermal mean excess per cell: 1.8887
Mixing lowers cell energy by: 0.0185 eV
Assumed surface phonon softening: 20 percent
Softening changes beta2 gamma by: -0.3646 eV/nm^2
Softening shifts crossing by: -0.0466 eV
Pressure work of slab: 1.53e-11 eV/nm^2
Equilibrium As4 pressure: 1.70e-06 Torr
Tenfold pressure changes dmu by: 0.0794 eV
1 meV bulk error changes beta2 cell by: -22.0 meV
```
